\section*{Bond polarisation from a Wiberg index}

\section*{Problem}

A bond analysis of a metal complex reports a Wiberg index $W=0.36$ for the bond between a metal M and a ligand atom L. Assume that the bond is one isolated electron pair: two electrons of opposite spin occupy the same real orbital
\begin{equation}
\psi=c_L\phi_L+c_M\phi_M ,
\label{orb}
\end{equation}
where $\phi_L$ and $\phi_M$ are real, normalised, mutually orthogonal orbitals on the two centres. The index is the square of the off-diagonal element of the spin-summed density matrix, $W=P_{LM}^2$. The share of the pair on each centre is $p_L=c_L^2$ or $p_M=c_M^2$.

\begin{enumerate}
\item Express $W$ through the shares. Does the result change if each centre contributes several orthonormal orbitals?
\item Find the shares for $W=0.36$. How much do they change if the index has been rounded to two decimals?
\item Can the index tell which centre holds the larger share? If not, what further information can?
\item Let the two orbitals have energies $\varepsilon_L$ and $\varepsilon_M$ and coupling $\beta=-3$~eV. Find the polarisation and the index for $\Delta=\varepsilon_M-\varepsilon_L=+8$~eV and for $\Delta=-8$~eV.
\item Examine what happens to the inference when the pair is correlated, when a third centre takes part, and when the orbitals overlap.
\end{enumerate}

Shares and indices are pure numbers; energies are in electronvolts. The energies are round model values, not data for a particular compound.

\section*{Solution}

\subsection*{1. The index and the shares}

Each of the two electrons has the density $\psi^2$, so the total density is
\begin{equation}
2\psi^2=2c_L^2\phi_L^2+2c_M^2\phi_M^2+4c_Lc_M\phi_L\phi_M .
\end{equation}
The density matrix is defined by writing this density as $\sum_{ij}P_{ij}\phi_i\phi_j$. The cross term occurs twice in the sum, as $LM$ and as $ML$, so that
\begin{equation}
P_{LL}=2c_L^2=2p_L,\qquad P_{MM}=2c_M^2=2p_M,\qquad P_{LM}=P_{ML}=2c_Lc_M .
\label{pmat}
\end{equation}
The diagonal elements are the electron populations of the two centres. Squaring the off-diagonal element gives
\begin{equation}
W=(2c_Lc_M)^2=4c_L^2c_M^2=4p_Lp_M .
\label{w}
\end{equation}

If several orthonormal orbitals sit on each centre, the index is the sum of $P_{ij}^2$ over all $i$ on L and $j$ on M. Since $P_{ij}=2c_ic_j$ still holds, the sum factorises:
\begin{equation}
W=\sum_{i\in L}\sum_{j\in M}4c_i^2c_j^2
=4\Big(\sum_{i\in L}c_i^2\Big)\Big(\sum_{j\in M}c_j^2\Big)=4p_Lp_M ,
\end{equation}
where $p_L$ and $p_M$ are now the total shares of the centres. It does not matter how the orbitals on one centre are mixed into hybrids.

\subsection*{2. Solving for the shares}

Orthonormality of $\phi_L$ and $\phi_M$ turns the normalisation of $\psi$ into $c_L^2+c_M^2=1$, that is, $p_L+p_M=1$. Write $p$ for the share of either centre; the other has $1-p$. Equation~(\ref{w}) becomes
\begin{equation}
W=4p(1-p)\quad\Longrightarrow\quad p^2-p+\frac{W}{4}=0
\quad\Longrightarrow\quad p=\frac{1\pm\sqrt{1-W}}{2}.
\label{quad}
\end{equation}
For the reported index,
\begin{equation}
\sqrt{1-0.36}=\sqrt{0.64}=0.8,\qquad
p=\frac{1+0.8}{2}=0.9\quad\text{or}\quad p=\frac{1-0.8}{2}=0.1 .
\end{equation}
The pair is split 90:10, with 1.8 electrons on one centre and 0.2 on the other.

In terms of the signed polarisation $q=p_L-p_M$, positive towards the ligand, the same relation reads
\begin{equation}
q^2=(p_L+p_M)^2-4p_Lp_M=1-W,\qquad |q|=\sqrt{1-W}=0.8 .
\label{q}
\end{equation}
Two limits show its meaning. An equally shared pair has $q=0$ and $W=1$, a full single bond. A pair held entirely by one centre has $|q|=1$ and $W=0$. For a nearly ionic pair the smaller share is small, $1-p\approx1$ when $p$ denotes that share, and therefore $p\approx W/4$.

The effect of rounding follows from the derivative on the upper branch,
\begin{equation}
\frac{dp}{dW}=-\frac{1}{4\sqrt{1-W}}=-\frac{1}{4\times0.8}=-0.3125 .
\end{equation}
An index printed as 0.36 may lie between 0.355 and 0.365. The larger share then lies between 0.9016 and 0.8984, so rounding does not disturb the statement 90:10. The derivative diverges as $W\to1$: near equal sharing, a small error in the index produces a large error in the polarisation.

\subsection*{3. The direction is missing}

Equation~(\ref{w}) is symmetric in the two shares. Consider the states
\begin{align}
\text{A:}&\quad p_L=0.9,\quad p_M=0.1,\quad q=+0.8,\\
\text{B:}&\quad p_L=0.1,\quad p_M=0.9,\quad q=-0.8 .
\end{align}
Both have $W=4\times0.9\times0.1=0.36$. Suppose some rule computed $p_L$ from $W$ alone. Given the single input 0.36, it would have to return 0.9 for state A and 0.1 for state B, which no function can do. The index therefore fixes the size of the polarisation but not its direction. The two solutions merge only at $W=1$, where there is no direction to find.

The sign of $P_{LM}$, which squaring removes, would not help. Replacing $\phi_M$ by $-\phi_M$ changes the sign of $c_M$, and hence of $P_{LM}$, while the orbital $\psi$ and both shares stay the same. That sign reflects a choice of basis.

One population is enough to decide. If $P_{LL}=1.8$, the ligand holds 90\,\% of the pair; if $P_{LL}=0.2$, it holds 10\,\%. A charge serves equally well, provided its reference is stated. For state A, if each centre is taken to bring one electron to the bond, the charges due to this pair are
\begin{equation}
Q_L=1-1.8=-0.8,\qquad Q_M=1-0.2=+0.8 .
\end{equation}
If instead the ligand is taken to donate both electrons, the same populations give $Q_L=2-1.8=+0.2$ and $Q_M=0-0.2=-0.2$. The signs of the charges are reversed although the state is unchanged. Populations avoid this dependence on the reference.

\subsection*{4. The order of the levels decides}

Measure energies from the mean of the two levels, so that $\varepsilon_L=-\Delta/2$ and $\varepsilon_M=+\Delta/2$. Set $c_L=\cos\theta$ and $c_M=\sin\theta$, which satisfies the normalisation. The energy of one electron in $\psi$ is
\begin{align}
E(\theta)&=-\frac{\Delta}{2}\cos^2\theta+\frac{\Delta}{2}\sin^2\theta+2\beta\sin\theta\cos\theta \nonumber\\
&=-\frac{\Delta}{2}\cos2\theta+\beta\sin2\theta .
\end{align}
This is the scalar product of the unit vector $(\cos2\theta,\sin2\theta)$ with $(-\Delta/2,\beta)$. It is lowest when the two vectors are antiparallel:
\begin{equation}
\cos2\theta=\frac{\Delta}{R},\qquad \sin2\theta=-\frac{2\beta}{R},\qquad R=\sqrt{\Delta^2+4\beta^2}.
\end{equation}
Because $q=\cos^2\theta-\sin^2\theta=\cos2\theta$ and $P_{LM}=2\sin\theta\cos\theta=\sin2\theta$,
\begin{equation}
q=\frac{\Delta}{R},\qquad W=\frac{4\beta^2}{R^2}.
\label{two}
\end{equation}
The index contains $\Delta$ only through its square, whereas $q$ carries its sign. For the given numbers $R=\sqrt{64+36}=10$~eV, and
\begin{align}
\Delta=+8\ \text{eV}:&\quad q=+0.8,\quad p_L=0.9,\quad W=(6/10)^2=0.36,\\
\Delta=-8\ \text{eV}:&\quad q=-0.8,\quad p_L=0.1,\quad W=(6/10)^2=0.36 .
\end{align}
In this model the pair leans towards the centre with the lower level. Conversely, the index determines just the ratio
\begin{equation}
\frac{|\Delta|}{2|\beta|}=\sqrt{\frac{1-W}{W}}=\frac{0.8}{0.6}=1.33 ,
\end{equation}
and neither energy separately.

\subsection*{5. When the assumptions fail}

\paragraph{A correlated pair.}
Keep the definition $W=P_{LM}^2$, but let the electrons avoid each other, so that they no longer share one orbital. Take equal levels, $\Delta=0$, set their energy to zero, and let two electrons on the same centre repel by $U$. The ground state combines a covalent configuration, one electron on each centre, with an equal mixture of the two ionic ones:
\begin{equation}
\Psi=b\,\frac{LM+ML}{\sqrt2}+a\,\frac{LL+MM}{\sqrt2},\qquad a^2+b^2=1 .
\end{equation}
Here $LM$ means electron 1 in $\phi_L$ and electron 2 in $\phi_M$; the spins form a singlet. Let $C_{ij}$ be the amplitude of configuration $ij$. Summing over the position of the other electron and counting both electrons gives $P=2CC^{T}$:
\begin{equation}
C=\frac{1}{\sqrt2}\begin{pmatrix}a&b\\b&a\end{pmatrix},\qquad
P=\begin{pmatrix}1&2ab\\2ab&1\end{pmatrix}.
\end{equation}
The coupling moves one electron at a time. Acting on $LM$ or on $ML$, it gives $\beta(LL+MM)$, so the matrix element between the two normalised configurations is $2\beta$. With $a=\sin\chi$ and $b=\cos\chi$, the energy is
\begin{equation}
Ua^2+4\beta ab=\frac U2-\frac U2\cos2\chi+2\beta\sin2\chi .
\end{equation}
The argument of part 4 gives, at the minimum,
\begin{equation}
P_{LM}=2ab=\sin2\chi=\frac{-4\beta}{\sqrt{U^2+16\beta^2}} .
\end{equation}
For $\beta=-3$~eV and $U=16$~eV this is $12/\sqrt{256+144}=12/20=0.6$. The index is again 0.36, yet the shares are 50:50. The eigenvalues of $P$, the natural occupations, are $1\pm0.6$, or 1.6 and 0.4, instead of the 2 and 0 of a doubly occupied orbital. A low index can thus come from correlation as well as from polarisation.

A weaker statement survives. The population of any normalised orbital is non-negative, so $P$ has no negative eigenvalue and its determinant cannot be negative:
\begin{equation}
P_{LL}P_{MM}-P_{LM}^2\ge0\quad\Longrightarrow\quad W\le4p_Lp_M=1-q^2
\quad\Longrightarrow\quad |q|\le\sqrt{1-W}.
\label{bound}
\end{equation}
For any two-electron state on these two orbitals, $W=0.36$ limits $|q|$ to at most 0.8. The limit is reached when the determinant vanishes, which means that one orbital holds both electrons.

The error can also be much smaller, as one polarised example shows. Take $U=5$~eV. In the mean field each electron feels an extra energy $Up_L$ on L and $Up_M$ on M, which changes the level difference by $-Uq$. A bare difference of 12~eV gives an effective $12-5\times0.8=8$~eV and so reproduces the 90:10 orbital. Exact diagonalisation of this two-orbital model, with the same bare difference, $\beta$ and $U$, gives $p_L=0.894$ and $W=0.373$. Inserting that index in equation~(\ref{quad}) gives 0.896, which exceeds the model's true share by 0.002, on the side required by the bound.

\paragraph{A third centre.}
If a share $t$ of a doubly occupied orbital lies elsewhere, equation~(\ref{w}) still holds but $p_L+p_M=1-t$. The two shares are then the roots of $p^2-(1-t)p+W/4=0$:
\begin{equation}
p=\frac{1-t\pm\sqrt{(1-t)^2-W}}{2}.
\end{equation}
With $t=0.05$ and $W=0.36$ they are 0.843 and 0.107. The larger share falls by 0.057, slightly more than the missing 0.05, because the smaller share must rise by 0.007 to keep the product $p_Lp_M=W/4$ fixed. The ambiguity of direction remains.

\paragraph{Overlapping orbitals.}
Let the basis orbitals have the overlap matrix $S$, with off-diagonal element $s$. Normalisation now reads $\sum_ic_i(Sc)_i=1$, which suggests the Mulliken shares $m_i=c_i(Sc)_i$ with $m_L+m_M=1$. Since $(PS)_{ij}=2c_i(Sc)_j$,
\begin{equation}
(PS)_{LM}(PS)_{ML}=4\,c_L(Sc)_M\,c_M(Sc)_L=4m_Lm_M .
\end{equation}
This product has the form of equation~(\ref{w}); the bare square $P_{LM}^2=4c_L^2c_M^2$ does not, because $c_L^2+c_M^2\ne1$. As an example, let symmetric orthogonalisation of a basis with $s=0.2$ lead to the 90:10 orbital, with both coefficients positive. In the original basis the same orbital has $m_L=0.908$, a product of 0.333 and a bare square of 0.174. The share hardly moves, but the bare square is less than half of 0.36. An index must be interpreted in the basis in which it was defined.

\subsection*{Relation to real precursors}

The model energies and the index 0.36 were chosen for simple arithmetic and do not represent a particular class of bond. The question of direction does arise for real compounds, for example for the polar metal--nitrogen bond in early-transition-metal amides, a class of precursor used for vapour deposition. There the nitrogen orbital is expected to lie below the metal $d$ orbitals, which selects the direction of state A, though not its 90:10 split; this is chemical information from outside the index. The assumption that the pair is isolated may fail in such compounds. Nitrogen can also donate $\pi$ electrons to the metal, and the orbitals can spread over neighbouring atoms. If separate $\sigma$ and $\pi$ pairs, built from different orbitals on each atom, both contribute to a total of 0.36, each has a smaller index and is more polarised than 90:10. Spreading acts on the larger share in the opposite sense: the illustrative 5\,\% above lowers it from 0.900 to 0.843.

Electronic excitation by heat is negligible in the model. At 500~K, a rough deposition temperature, $k_BT=0.043$~eV, while the lowest excitation of the correlated pair with $U=5$~eV is 9.1~eV, roughly 200 times larger. This is the gap of a two-orbital model; a real complex has further orbitals and lower excitations. The values quoted here are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
given Wiberg index: 0.36
square root of (1 - W): 0.8000
larger share, smaller share: 0.9000, 0.1000
populations: 1.8000, 0.2000 electrons
charges from one electron each: -0.8000, +0.8000 e
ligand shares found by scan: 0.1000 and 0.9000
model |delta|, beta: 8.0, -3.0 eV
delta +8.0 eV: P_LM 0.6000, W 0.3600, ligand share 0.9000, q +0.8000
delta -8.0 eV: P_LM 0.6000, W 0.3600, ligand share 0.1000, q -0.8000
|delta|/(2|beta|) fixed by the index: 1.3333
slope dp/dW, upper branch: -0.3125
larger share for W = 0.365 and 0.355: 0.8984, 0.9016
repulsion, bare delta: 5.0, 12.0 eV
self-consistent mean-field ligand share: 0.9000
correlated pair: W 0.3726, ligand share 0.8944
share inferred from that W: 0.8960
lowest excitation: 9.132 eV
kT at 500 K: 0.0431 eV, ratio 212
counterexample, delta 0, repulsion 16.0 eV: W 0.3600, ligand share 0.5000
its natural occupations: 1.6000, 0.4000
overlap 0.2: Mulliken ligand share 0.9082
overlap 0.2: (PS)_LM (PS)_ML 0.3333, raw P_LM squared 0.1736
third-centre share 0.05, same W: other shares 0.8433, 0.1067
\end{verbatim}
